# Two-dimensional plasmons beyond the local Drude result, with and without a gate: verification in Python

```python
"""2D plasmon in the RPA (Hartree units, m = 1), free and above an ideal gate.

Tests: v(q) by Hankel quadrature and finite-difference Poisson; chi0 by disc
quadrature; symbolic moment expansion; numerical roots of 1 - v chi0 against
the closed dispersion; fitted small-q coefficients; sound speed from the
kinetic-equation matrix; cutoff q_c; static exchange kernel by quadrature.
"""
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, jn_zeros

pi = np.pi
leg = np.polynomial.legendre.leggauss
n, d = 0.05, 20.0                      # chosen inputs
kF = np.sqrt(2 * pi * n)
HA_EV = C.physical_constants["Hartree energy in eV"][0]
BOHR = C.physical_constants["Bohr radius"][0]
V_AU = C.physical_constants["atomic unit of velocity"][0]
c_au = 1 / C.alpha


def v_free(q): return 2 * pi / q
def v_gate(q, dist=d): return -2 * pi * np.expm1(-2 * q * dist) / q
def edge(q): return q * kF + q * q / 2
def s2_formula(dist): return kF**2 * (1 + 4 * dist)**2 / (1 + 8 * dist)


def omega_closed(q, v):
    A = v / pi
    return np.sqrt(kF**2 * q**2 * (1 + A)**2 / (1 + 2 * A) + q**4 * (1 + 1 / A)**2 / 4)


def chi_stern(q, w):
    Rp = np.sqrt((w / q + q / 2)**2 - kF**2)
    Rm = np.sqrt((w / q - q / 2)**2 - kF**2)
    return -(1 - (Rp - Rm) / q) / pi


# ---- 1. interaction: 2 pi int r V(r) J0(qr) dr between zeros of J0
def hankel(rV, q):
    nodes = np.concatenate(([0.0], jn_zeros(0, 200))) / q
    x, w = leg(30)
    half, mid = np.diff(nodes)[:, None] / 2, (nodes[1:] + nodes[:-1])[:, None] / 2
    r = mid + half * x
    sums = np.cumsum((half * w * rV(r) * j0(q * r)).sum(axis=1))[-20:]
    while len(sums) > 1:               # repeated averaging of alternating sums
        sums = (sums[1:] + sums[:-1]) / 2
    return 2 * pi * sums[0]


def poisson_fd(q, h=0.02, top=400.0):
    below = int(round(d / h))
    N = below + int(round(top / h)) - 1          # interior nodes, phi = 0 at ends
    band = np.ones((3, N)) / h**2
    band[1] = -2 / h**2 - q * q
    rhs = np.zeros(N)
    rhs[below - 1] = -4 * pi / h
    return solve_banded((1, 1), band, rhs)[below - 1]


qt = 0.05
assert abs(hankel(lambda r: np.ones_like(r), qt) / v_free(qt) - 1) < 1e-7
assert abs(hankel(lambda r: 1 - r / np.sqrt(r * r + 4 * d * d), qt) / v_gate(qt) - 1) < 1e-7
assert abs(poisson_fd(qt) / v_gate(qt) - 1) < 1e-5      # O(h^2) error

# ---- 2. chi0 from its definition on the Fermi disc
xr, wr = leg(60)
kr, wk = kF * (xr + 1) / 2, wr * kF / 2
cosang = np.cos(2 * pi * np.arange(128) / 128)


def chi_disc(q, w, combined=True):
    a = w - q * kr[:, None] * cosang
    g = q * q / (a * a - q**4 / 4) if combined else 1 / (a - q * q / 2) - 1 / (a + q * q / 2)
    return 2 / (2 * pi)**2 * 2 * pi * np.sum(wk * kr * g.mean(axis=1))


nu = 0.9
val = quad(lambda t: (kF * np.sin(t))**2 / (nu - kF * np.cos(t)), 0, pi)[0]
assert abs(val - pi * (nu - np.sqrt(nu**2 - kF**2))) < 1e-10
for q, w in [(0.05, 0.05), (0.2, 0.25), (0.5, 0.6)]:
    assert abs(chi_disc(q, w, False) / chi_stern(q, w) - 1) < 1e-9
    assert abs(chi_disc(q, w) / chi_stern(q, w) - 1) < 1e-9

# ---- 3. symbolic checks, u = 1/omega
u, qs, ks, k, As = sp.symbols("u q kF k A", positive=True)
th, a_s = sp.symbols("theta a", real=True)
target = ks**2 / (2 * sp.pi) * qs**2 * (u**2 + u**4 * (3 * ks**2 * qs**2 + qs**4) / 4)
ser = sp.series(1 / ((1 - a_s * u)**2 - qs**4 * u**2 / 4), u, 0, 3).removeO()
ser = sp.expand((qs**2 * u**2 * ser).subs(a_s, k * qs * sp.cos(th)))
moments = sp.integrate(sp.integrate(ser, (th, 0, 2 * sp.pi)) * k, (k, 0, ks)) / (2 * sp.pi**2)
assert sp.simplify(moments - target) == 0
roots = [sp.series(sp.sqrt((1 + sg * u * qs**2 / 2)**2 - (ks * qs * u)**2), u, 0, 6).removeO()
         for sg in (1, -1)]
stern = -(1 - (roots[0] - roots[1]) / (u * qs**2)) / sp.pi
assert sp.simplify(sp.expand(stern - target)) == 0
assert sp.simplify((1 + As)**2 / (1 + 2 * As)
                   - (As / 2 + sp.Rational(3, 4) + 1 / (4 * (1 + 2 * As)))) == 0


# ---- 4. numerical roots of 1 - v chi0 with the quadrature chi0
def omega_root(q, v):
    return brentq(lambda w: 1 - v * chi_disc(q, w), 1.05 * edge(q),
                  10 * (edge(q) + q * np.sqrt(n * v)), xtol=1e-18, rtol=1e-14)


for q in (0.002, 0.01, 0.025, 0.05, 0.2, 0.5):
    for v in (v_free(q), v_gate(q)):
        assert abs(omega_root(q, v) / omega_closed(q, v) - 1) < 1e-9


def fit(func, step):
    """Constant and linear Taylor coefficients from a cubic through 4 points."""
    x = np.arange(1.0, 5.0)
    p = np.polyfit(x, [func(step * xi) for xi in x], 3)
    return p[-1], p[-2] / step


c2, c3 = fit(lambda q: (omega_root(q, v_free(q))**2 - 2 * pi * n * q) / q**2, 1e-3)
assert abs(c2 - 0.75 * kF**2) < 1e-8 and abs(c3 - kF**2 / 16) < 1e-6
s2_fit, slope_fit = fit(lambda q: omega_root(q, v_gate(q))**2 / q**2, 1e-4)
slope = -2 * d * d * kF**2 * (1 - 1 / (1 + 8 * d)**2)
assert abs(s2_fit / s2_formula(d) - 1) < 1e-8 and abs(slope_fit / slope - 1) < 1e-6


# ---- 5. kinetic equation s u = vF cos(theta) [u + A <u>] as an eigenproblem
def s_kinetic(dist, N=200):
    cs = np.cos(2 * pi * np.arange(N) / N)
    M = kF * cs[:, None] * (np.eye(N) + 4 * dist / N)
    return np.linalg.eigvals(M).real.max()


dists = (0.1, 2.0, 20.0, 200.0)
for dist in dists:
    assert abs(s_kinetic(dist) / np.sqrt(s2_formula(dist)) - 1) < 1e-9

# ---- 6. cutoff: zero of 1 - v chi0 on the continuum edge, kx = kF cos(t)
xt, wt = leg(200)
tt, wtt = pi * (xt + 1) / 2, wt * pi / 2


def chi_edge(q):
    gap = q * kF * 2 * np.sin(tt / 2)**2         # edge - q^2/2 - q kx
    return np.sum(wtt * (kF * np.sin(tt))**2 * q * q / (gap * (gap + q * q))) / pi**2


qc = brentq(lambda q: q * q * (1 + q / 4) - 2 * kF, 0.1, 3)
assert abs(brentq(lambda q: 1 - v_free(q) * chi_edge(q), 0.1, 3) - qc) < 1e-9
d_small = 0.5
qc_g = brentq(lambda q: q * ((1 + pi / v_gate(q, d_small))**2 - 1) - 2 * kF, 0.1, 3)
assert abs(brentq(lambda q: 1 - v_gate(q, d_small) * chi_edge(q), 0.1, 3) - qc_g) < 1e-9


# ---- 7. exchange energy: inner integral in polar coordinates centred on k
def eps_x(dens):
    kf = np.sqrt(2 * pi * dens)
    x, w = leg(200)
    kk = kf * (x + 1) / 2
    ph = 2 * pi * np.arange(2000) / 2000
    reach = -kk[:, None] * np.cos(ph) + np.sqrt(kf**2 - (kk[:, None] * np.sin(ph))**2)
    inner = 2 * pi * 2 * pi * reach.mean(axis=1)
    return -np.sum(w * kf / 2 * 2 * pi * kk * inner) / (2 * pi)**4 / dens


assert abs(eps_x(n) / (-4 * kF / (3 * pi)) - 1) < 1e-5
hn = 1e-3 * n
fx = ((n + hn) * eps_x(n + hn) - 2 * n * eps_x(n) + (n - hn) * eps_x(n - hn)) / hn**2
assert abs(fx / (-2 / kF) - 1) < 1e-4
fx = -2 / kF
c2x, _ = fit(lambda q: (omega_root(q, v_free(q) + fx)**2 - 2 * pi * n * q) / q**2, 1e-3)
assert abs(c2x - (0.75 * kF**2 - kF / pi)) < 1e-8

# ---- worked example
a_cu = 3.61e-10 / BOHR
n3 = 4 / a_cu**3
wp, qTF3 = np.sqrt(4 * pi * n3), np.sqrt(4 * (3 * pi**2 * n3)**(1 / 3) / pi)
s = np.sqrt(s2_formula(d))
print(f"input n = {n} bohr^-2 = {n / (BOHR * 100)**2:.4e} cm^-2, d = {d} bohr = {d * BOHR * 1e9:.4f} nm")
print(f"constants: 1 Ha = {HA_EV:.4f} eV, c = {c_au:.4f} au, 1 au velocity = {V_AU:.5e} m/s")
print(f"kF = vF = {kF:.6f} au, rs = {1 / np.sqrt(pi * n):.4f} bohr, EF = {kF**2 / 2:.6f} Ha = {kF**2 / 2 * HA_EV:.4f} eV")
print(f"N0 = {1 / pi:.6f} Ha^-1 bohr^-2, 2 pi N0 = 2 bohr^-1")
print(f"Cu input a = 3.61 A = {a_cu:.4f} bohr, (111) layer density = {4 / (np.sqrt(3) * a_cu**2):.5f} bohr^-2")
print(f"Cu gate: n3 = {n3:.6f} bohr^-3, wp = {wp:.4f} Ha = {wp * HA_EV:.2f} eV, TF length = {1 / qTF3:.3f} bohr")
print(f"v at q = {qt} bohr^-1 (Ha bohr^2): free {v_free(qt):.4f}, gated {v_gate(qt):.4f}, FD {poisson_fd(qt):.4f}, 4 pi d {4 * pi * d:.4f}")
print(f"free omega^2 coefficients (au): q: {2 * pi * n:.6f}, q^2: {0.75 * kF**2:.6f}, q^3: {kF**2 / 16:.6f}")
print(f"fitted from roots (au): q^2: {c2:.8f}, q^3: {c3:.7f}")
print(f"retardation scale 2 pi n/c^2 = {2 * pi * n / c_au**2:.3e} bohr^-1")
print(f"free cutoff qc = {qc:.5f} bohr^-1 = {qc / kF:.4f} kF, omega = {edge(qc):.5f} Ha")
print(f"formal gated cutoff for d = {d_small} bohr: qc = {qc_g:.5f} bohr^-1")
print("free layer: q (bohr^-1), omega (Ha): one-term, two-term, exact RPA, edge; two-term error (%)")
for q in (0.002, 0.01, 0.05, 0.2, 0.5):
    w2, we = np.sqrt(2 * pi * n * q + 0.75 * kF**2 * q * q), omega_closed(q, v_free(q))
    print(f"  {q:.3f} {np.sqrt(2 * pi * n * q):.6f} {w2:.6f} {we:.6f} {edge(q):.6f} {100 * (w2 / we - 1):.4f}")
print(f"gate: A = 4d = {4 * d:.1f}, crossover 1/d = {1 / d:.3f} bohr^-1")
print(f"s^2 parts (au): 4 pi n d = {4 * pi * n * d:.6f}, (3/4)vF^2 = {0.75 * kF**2:.6f}, last = {kF**2 / (4 * (1 + 8 * d)):.6f}")
print(f"s^2 = {s * s:.6f} au (fit {s2_fit:.6f}), s = {s:.6f} au = {s * V_AU:.4e} m/s")
print(f"s/vF = {s / kF:.4f}, s/c = {s / c_au:.5f}, sqrt(4 pi n d) = {np.sqrt(4 * pi * n * d):.6f} au")
print(f"slope of omega^2/q^2 in q = {slope:.4f} au (fit {slope_fit:.4f})")
print("gated: q (bohr^-1), qd, omega (Ha): s q, exact gated, exact free; gated (eV); gated/wp")
for q in (0.002, 0.01, 0.025, 0.05):
    wg = omega_closed(q, v_gate(q))
    print(f"  {q:.3f} {q * d:.2f} {s * q:.6f} {wg:.6f} {omega_closed(q, v_free(q)):.6f} {wg * HA_EV:.4f} {wg / wp:.3f}")
print("d (bohr), s formula (au), s kinetic matrix (au), s/vF, sqrt(4 pi n d)/vF")
for dist in dists:
    sd = np.sqrt(s2_formula(dist))
    print(f"  {dist:.1f} {sd:.6f} {s_kinetic(dist):.6f} {sd / kF:.4f} {np.sqrt(2 * dist):.4f}")
print(f"eps_x = {-4 * kF / (3 * pi):.6f} Ha (quadrature {eps_x(n):.6f}), f_x = {fx:.5f} Ha bohr^2")
print(f"n f_x = {n * fx:.6f} au, ratio to (3/4)vF^2 = {n * fx / (0.75 * kF**2):.4f}, ratio to s^2 = {n * fx / s**2:.4f}")
print(f"q^2 coefficient with static f_x (fit) = {c2x:.6f} au")
print("ALL CHECKS PASSED")
```

Printed output:

```
input n = 0.05 bohr^-2 = 1.7855e+15 cm^-2, d = 20.0 bohr = 1.0584 nm
constants: 1 Ha = 27.2114 eV, c = 137.0360 au, 1 au velocity = 2.18769e+06 m/s
kF = vF = 0.560499 au, rs = 2.5231 bohr, EF = 0.157080 Ha = 4.2744 eV
N0 = 0.318310 Ha^-1 bohr^-2, 2 pi N0 = 2 bohr^-1
Cu input a = 3.61 A = 6.8219 bohr, (111) layer density = 0.04962 bohr^-2
Cu gate: n3 = 0.012599 bohr^-3, wp = 0.3979 Ha = 10.83 eV, TF length = 1.045 bohr
v at q = 0.05 bohr^-1 (Ha bohr^2): free 125.6637, gated 108.6570, FD 108.6570, 4 pi d 251.3274
free omega^2 coefficients (au): q: 0.314159, q^2: 0.235619, q^3: 0.019635
fitted from roots (au): q^2: 0.23561945, q^3: 0.0196350
retardation scale 2 pi n/c^2 = 1.673e-05 bohr^-1
free cutoff qc = 0.95161 bohr^-1 = 1.6978 kF, omega = 0.98616 Ha
formal gated cutoff for d = 0.5 bohr: qc = 0.62413 bohr^-1
free layer: q (bohr^-1), omega (Ha): one-term, two-term, exact RPA, edge; two-term error (%)
  0.002 0.025066 0.025085 0.025085 0.001123 -0.0000
  0.010 0.056050 0.056260 0.056260 0.005655 -0.0003
  0.050 0.125331 0.127660 0.127676 0.029275 -0.0125
  0.200 0.250663 0.268806 0.269982 0.132100 -0.4356
  0.500 0.396333 0.464741 0.492524 0.405250 -5.6409
gate: A = 4d = 80.0, crossover 1/d = 0.050 bohr^-1
s^2 parts (au): 4 pi n d = 12.566371, (3/4)vF^2 = 0.235619, last = 0.000488
s^2 = 12.802478 au (fit 12.802478), s = 3.578055 au = 7.8277e+06 m/s
s/vF = 6.3837, s/c = 0.02611, sqrt(4 pi n d) = 3.544908 au
slope of omega^2/q^2 in q = -251.3177 au (fit -251.3177)
gated: q (bohr^-1), qd, omega (Ha): s q, exact gated, exact free; gated (eV); gated/wp
  0.002 0.04 0.007156 0.007018 0.025085 0.1910 0.018
  0.010 0.20 0.035781 0.032548 0.056260 0.8857 0.082
  0.025 0.50 0.089451 0.071502 0.089452 1.9457 0.180
  0.050 1.00 0.178903 0.119061 0.127676 3.2398 0.299
d (bohr), s formula (au), s kinetic matrix (au), s/vF, sqrt(4 pi n d)/vF
  0.1 0.584880 0.584880 1.0435 0.4472
  2.0 1.223469 1.223469 2.1828 2.0000
  20.0 3.578055 3.578055 6.3837 6.3246
  200.0 11.220489 11.220489 20.0187 20.0000
eps_x = -0.237883 Ha (quadrature -0.237883), f_x = -3.56825 Ha bohr^2
n f_x = -0.178412 au, ratio to (3/4)vF^2 = -0.7572, ratio to s^2 = -0.0139
q^2 coefficient with static f_x (fit) = 0.057207 au
ALL CHECKS PASSED
```
